Rounding floor of the Scharfetter-Gummel electron flux in double precision

**Problem**

A device simulator stores electron densities at grid nodes in IEEE double precision. In a nearly neutral region at 300 K the density is n = 1×10¹⁶ cm⁻³, the electron diffusivity is D = 20 cm²/s and neighbouring nodes are h = 10 nm apart. The current density on an edge is found from the two nodal densities and the potential difference between them.

(a) Estimate the smallest current density that this evaluation can resolve close to equilibrium.

(b) What does it return when the true current density is 1 pA/cm²?

(c) How does the answer to (a) change if the exponential function is coded carelessly, or if the nodal potentials are stored as numbers near 1000 V?

(d) Rewrite the flux so that the cancellation disappears, and state what must be stored accurately for this to work.

Assume Boltzmann statistics, and constant D, field and current density along one edge. Errors left by an unconverged linear or nonlinear solver are not included.

**Solution**

**The edge flux**

Let ψ be the electrostatic potential, Vt = kT/q the thermal voltage and φ = ψ/Vt. The conventional electron current density along +x is the sum of drift and diffusion. With the Einstein relation, mobility = D/Vt, it reads

J = qD (dn/dx − n dφ/dx).

The product rule gives d(n e^(−φ))/dx = e^(−φ) (dn/dx − n dφ/dx), so multiplying the current equation by e^(−φ)/(qD) turns it into

d(n e^(−φ))/dx = (J/qD) e^(−φ).

Label the ends of the edge 0 and 1, and let Δ = φ₁ − φ₀. A constant field means φ = φ₀ + Δx/h. Integration from 0 to h, with J constant, yields

n₁ e^(−φ₁) − n₀ e^(−φ₀) = (Jh/qD) e^(−φ₀) (1 − e^(−Δ))/Δ.

Multiply by e^(φ₀) and solve for J:

J = (qD/h) [Δ e^(−Δ) n₁ − Δ n₀]/(1 − e^(−Δ)).

Define the Bernoulli function B(x) = x/(eˣ − 1), with B(0) = 1. The coefficient of n₁ is Δ/(e^Δ − 1) = B(Δ). The coefficient of −n₀ is Δ/(1 − e^(−Δ)) = B(−Δ). The result is the Scharfetter-Gummel flux,

J = (qD/h) [B(Δ) n₁ − B(−Δ) n₀].  (1)

At equilibrium n₁ = n₀ e^Δ. The definition of B also gives

B(−x) = eˣ B(x),  (2)

so the two terms in (1) are equal and J vanishes. Each term can nevertheless be large. For |Δ| ≪ 1 each is close to

J₀ = qDn/h.

With h = 10⁻⁶ cm,

J₀ = (1.602×10⁻¹⁹ C)(20 cm²/s)(10¹⁶ cm⁻³)/(10⁻⁶ cm) = 3.204×10⁴ A/cm².

This is the scale of the two opposing terms, not a current that flows through the device. A small net current has to be found as the difference of two numbers of this size.

**(a) Error from the stored densities**

Double precision has 53 significant bits. Let ε = 2⁻⁵² = 2.22×10⁻¹⁶ and u = ε/2. Rounding to nearest replaces n_i by n_i(1 + δ_i), with |δ_i| ≤ u. If everything else in (1) is free of error, the flux changes by

δJ = (qD/h) [B(Δ) n₁ δ₁ − B(−Δ) n₀ δ₀].

The two rounding errors may have opposite signs, so the bound contains the sum of the terms:

|δJ| ≤ u (qD/h) [B(Δ) n₁ + B(−Δ) n₀] ≈ 2u J₀ = ε J₀.

Numerically,

ε J₀ = (2.2204×10⁻¹⁶)(3.2044×10⁴ A/cm²) = 7.1 pA/cm².

This is a bound for storage error at small Δ. A typical error follows from the actual spacing of the stored numbers. Since 2⁵³ ≤ 10¹⁶ < 2⁵⁴, neighbouring doubles near 10¹⁶ differ by s = 2. A density kept in cm⁻³ therefore moves in steps of 2 cm⁻³. For Δ = 0 both Bernoulli factors equal one, and the flux moves in steps of

qDs/h = (3.204×10⁻¹² A cm)(2 cm⁻³) = 6.4 pA/cm².

Treat each rounding error as uniform between −s/2 and s/2. Its variance is s²/12. The variance of the difference of two independent errors is s²/6, so

rms(δJ) = qDs/(h√6) = 2.6 pA/cm².  (3)

This was tested on 200,000 pairs of densities scattered within 10¹² cm⁻³ of 10¹⁶ cm⁻³, with Δ = 0. The measured rms error was 2.614 pA/cm², against 2.616 pA/cm² from (3), and no error exceeded one flux step. Independence requires true differences n₁ − n₀ spread over many steps, as in this test. If at Δ = 0 the true difference is a fixed fraction f < 1 of s, the result is one step with probability f and zero otherwise, so the rms error is √(f(1 − f)) times the step. It vanishes at zero flux and reaches 3.2 pA/cm² at f = 1/2. The resolution is still set by the step.

Arithmetic adds further errors when Δ ≠ 0. Suppose eˣ − 1 is supplied by a dedicated function, usually called expm1, accurate to one unit in the last place. That is a relative error of at most 2u. The division in B adds u, and the product of B with the density adds another u. Each term then carries at most 4u, plus u if its density was rounded on storage. The final subtraction adds nothing, because two floating-point numbers within a factor of two of each other subtract without rounding.

A second ensemble had 4000 equilibrium pairs, with n₀ between 0.95 and 1.05 times 10¹⁶ cm⁻³ and Δ between −0.1 and 0.1. Here n₀ was itself a stored number and only n₁ had to be rounded, so to first order the bound is 5u + 4u = 9u times the largest term. This is 35 pA/cm². The errors found were smaller: 4.4 pA/cm² rms and 12.8 pA/cm² at most.

The floor is therefore several pA/cm², provided that Δ itself is accurate. That condition is severe, as part (c) shows.

The choice of density unit matters little. A number m·2ᵏ with 1 ≤ m < 2 has relative spacing ε/m, which lies between ε/2 and ε. A change of unit can therefore alter the flux step by no more than a factor of two. In m⁻³ the step is 6.7 pA/cm² instead of 6.4 pA/cm².

The grid matters more. At fixed n and D the floor varies as 1/h: by (3), a spacing of 100 nm would give 0.26 pA/cm² rms and a spacing of 1 nm would give 26 pA/cm², if the density stays near 10¹⁶ cm⁻³. Refining the grid reduces the discretization error but makes this rounding error larger. For pure diffusion, averaging the flux over N equal edges undoes the increase, because the interior densities cancel in the sum:

(1/N) Σ J = qD (n_N − n₀)/(Nh).

Only the rounding errors of the two end densities remain, now divided by the full length Nh.

**(b) A true current density of 1 pA/cm²**

For Δ = 0, equation (1) gives the density difference that carries this current:

n₁ − n₀ = Jh/(qD) = (10⁻¹² A/cm²)/(3.204×10⁻¹² A cm) = 0.312 cm⁻³.

This is less than the spacing of 2 cm⁻³. The two densities round either to the same number or to neighbouring numbers, so the computed flux is either zero or 6.4 pA/cm². They round to different numbers when a rounding boundary lies between them. Boundaries are 2 cm⁻³ apart, so for randomly placed densities the probability is 0.312/2 = 0.156. The mean result is then 0.156 × 6.41 = 1.0 pA/cm², which is correct although no single result is. This holds for pure diffusion at Δ = 0. If the same current is carried by drift, as in a uniformly doped neutral region, then n₁ = n₀ and Δ = −J/J₀ ≈ −3×10⁻¹⁷. Both Bernoulli factors round to one, and every result, and hence the mean, is zero. For Δ spread between −0.1 and 0.1 the arithmetic errors of part (a) enter as well: almost all results fall on 0, ±6.4 and ±12.8 pA/cm², and roughly one in six has the wrong sign (15% if n₀ is a stored number, 18% if both densities are rounded).

In a test with 200,000 randomly placed pairs, the two values above were the only ones returned. The nonzero one appeared in a fraction 0.155 of the cases, and the mean was 0.99 pA/cm².

**(c) Two ways to raise the floor**

*The exponential.* Suppose B is coded with exp(x) − 1 and evaluated separately at Δ and −Δ, and let ε ≪ Δ ≪ 1. The number e^Δ lies just above 1, where the spacing is ε. Its rounding error a has variance ε²/12. The number e^(−Δ) lies just below 1, where the spacing is ε/2, so its error b has variance ε²/48. Subtracting 1 leaves these absolute errors in place, but the result is now only of size Δ. To leading order the errors of the two Bernoulli functions are

δB(Δ) ≈ −a/Δ,  δB(−Δ) ≈ +b/Δ.

The flux error is −J₀(a + b)/Δ. For Δ² ≫ ε, that is Δ well above 10⁻⁸, a and b are independent and the variances add, 1/12 + 1/48 = 5/48, so

rms(δJ) = √(5/48) ε J₀/Δ.

At Δ = 10⁻⁶ this is 0.323 × 7.115×10⁻¹² / 10⁻⁶ = 2.3×10⁻⁶ A/cm², or 2.3 μA/cm². An ensemble with Δ between 0.5×10⁻⁶ and 1.5×10⁻⁶, its errors scaled to Δ = 10⁻⁶, gave 2.33 μA/cm². That is about 1% above the estimate, because the library exponential is not always correctly rounded. For Δ² ≪ ε the two errors are correlated: a + b is zero half the time and ±ε/2 otherwise, and the factor √(5/48) = 0.323 becomes √(1/8) = 0.354. If instead B(−Δ) is obtained from B(Δ) as B(Δ) + Δ, the error −a/Δ multiplies only n₁ − n₀ ≈ n₀Δ, and the flux error returns to a few pA/cm².

*The potential.* Now keep both densities at their true equilibrium values and let Δ be slightly wrong. The derivative of (1) with respect to Δ is

dJ/dΔ = (qD/h) [B′(Δ) n₁ + B′(−Δ) n₀],

where the prime is the derivative with respect to the argument. The second sign is positive because the minus sign in front of n₀ meets another from the argument −Δ. Differentiating (2) gives

−B′(−x) = eˣ B(x) + eˣ B′(x),

and therefore eˣ B′(x) + B′(−x) = −eˣ B(x) = −B(−x). With n₁ = n₀ e^Δ,

dJ/dΔ = −(qD/h) B(−Δ) n₀ ≈ −J₀ for |Δ| ≪ 1.  (4)

An absolute error in Δ is thus multiplied by the whole of J₀. Doubles just around 1000, which lies between 2⁹ and 2¹⁰, are s_ψ = 2⁻⁴³ = 1.137×10⁻¹³ apart, here in volts. Two independent potential errors give

rms(δJ) = J₀ s_ψ/(Vt√6)
= (3.204×10⁴ A/cm²)(1.137×10⁻¹³ V)/(0.02585 V × 2.449)
= 58 nA/cm².

A test with 200,000 pairs of potentials within 1 mV of 1000 V gave the same value, 57.5 nA/cm². This is 2.2×10⁴ times the rms error from density storage. Independence requires true potential differences spread over many s_ψ, as in this test. If the true difference is far below s_ψ, as in a uniformly doped neutral layer near equilibrium, both potentials nearly always round to the same number, and with n₁ = n₀ the flux is either zero or one whole step J₀ s_ψ/Vt = 141 nA/cm². For a true 1 pA/cm² the step appears with probability 7×10⁻⁶, and the rms error is 0.4 nA/cm².

The spacing of stored potentials grows roughly in proportion to |ψ|, so this contribution is of order ε J₀ |ψ|/Vt. It matches the density contribution when |ψ| is comparable with Vt, and at 1 V it is already tens of times larger.

This potential error, like the error from the exponential, has a condition: the densities must not have adjusted to the rounded values. If the continuity equation is solved with the stored potentials held fixed, its equilibrium solution satisfies n₁ = n₀ e^Δ with the stored Δ, and the flux still cancels down to about the density floor, provided the boundary values allow that solution: one contact with zero flux at the other end, or end densities consistent with the stored potentials. If both end densities of a chain of N edges are fixed from unrounded values, the error in the total potential drop remains and drives about 58 nA/cm² divided by N. The larger error appears when potentials and densities are rounded independently, for instance if the potentials are changed after the last density solution.

**(d) A form without cancellation**

Define the scaled quasi-Fermi potential difference d by

n₁ = n₀ e^(Δ − d).

At equilibrium d = 0. Insert this in (1) and use (2):

B(Δ) n₁ = B(Δ) e^Δ n₀ e^(−d) = B(−Δ) n₀ e^(−d).

Both terms now share a factor, and

J = (qD/h) B(−Δ) n₀ (e^(−d) − 1) = (qD/h) B(−Δ) n₀ expm1(−d).  (5)

For small d this is J ≈ −(qD/h) B(−Δ) n₀ d, so the current is directly proportional to the small quantity that drives it. An error in Δ now changes J only by a small relative amount, in contrast to (4).

Take Δ = 0.1 and d = 10⁻²⁰. Equation (5) gives J = −3.37×10⁻¹⁶ A/cm², far below the density floor. A 50-digit evaluation of (1) agrees with this to within one part in 10¹². In double precision, by contrast, n₁ rounds to the same number as for d = 0, so the stored densities have lost the current altogether.

The cure works only if d is known accurately. Subtracting two quasi-Fermi potentials stored near 1000 V makes the flux move in steps of J₀ s_ψ/Vt = 141 nA/cm², because J ≈ −J₀d, so a current of 1 pA/cm² is almost always returned as zero. Storing them relative to the potential of the local contact keeps them small where the region is nearly in equilibrium with that contact. Computing d afterwards from rounded densities recovers nothing.

**A few cases**

All rows have n near 10¹⁶ cm⁻³, D = 20 cm²/s, h = 10 nm and T = 300 K. The true flux is zero or is subtracted. The first and third rows assume independent rounding errors at the two nodes, that is, true differences spread over many steps.

| Source of error | rms error |
|---|---|
| Stored densities, Δ = 0 | 2.6 pA/cm² |
| Density and arithmetic, \|Δ\| ≤ 0.1 | 4.4 pA/cm² |
| Potentials stored near 1000 V | 58 nA/cm² |
| exp(x) − 1 at Δ = 10⁻⁶ | 2.3 μA/cm² |

**Reading the numbers for a silicon carbide device**

The parameters are round values in the regime of a 4H-SiC power-device drift layer. The diffusivity corresponds to a mobility of about 770 cm²/Vs. For a one-sided abrupt junction with donor density equal to n and a rough relative permittivity of 9.7, a reverse bias of 1000 V depletes W = √(2 × permittivity × V/(qn)) = 10.4 μm. The peak field is 2V/W = 1.9 MV/cm, below a rough breakdown field of 2.5 MV/cm. A thicker layer keeps an undepleted part near 1000 V if the other contact is at zero, where potentials are stored with the spacing s_ψ of part (c). The 58 nA/cm² applies where the potential changes between nodes by many s_ψ; in the uniform part the flux moves in steps of 141 nA/cm².

Of the omitted effects estimated in this paragraph, a higher operating temperature moves the floor most. With a rough mobility law T^(−2.4), D varies as T^(−1.4), and at 450 K the density floor falls to 0.57 of its 300 K value at fixed n. Mobility anisotropy can change it by a factor of roughly 1.2. With a single rough donor depth of 80 meV, about 2.5% of the donors are neutral, a correction to n of that size if the doping is held fixed. Nitrogen occupies two sites in 4H-SiC, and depths near 60 and 125 meV would raise this to about 7%. Degeneracy changes the ratio of D to mobility by 0.02%. The band-to-band tunnelling exponent at the peak field, for a rough mass of 0.3 electron masses, is about 114 for a triangular barrier and about 67 for a two-band dispersion in the gap. Tunnelling through the perfect crystal is then strongly suppressed, and it does not enter the rounding estimate in any case.

For an on-state current density of 100 A/cm², an error of 2.6 pA/cm² is a relative error of 2.6×10⁻¹⁴ and has no practical weight. Blocking is different. Take midgap generation centres with equal electron and hole lifetimes τ = 1 μs. In a fully depleted layer they generate n_i/(2τ) carrier pairs per unit volume and time, where n_i is the intrinsic density. With rough effective densities of states N_c = 1.7×10¹⁹ cm⁻³ and N_v = 2.5×10¹⁹ cm⁻³ and a gap E_g = 3.26 eV, n_i = √(N_c N_v) e^(−E_g/(2kT)) is about 9×10⁻⁹ cm⁻³ at 300 K, and

J_gen = q n_i W/(2τ) ≈ 7×10⁻²⁵ A/cm².

The density floor is some 4×10¹² times larger, so such a current is returned as zero at Δ = 0 or is buried in pA/cm² scatter at Δ ≠ 0. This ratio belongs to 300 K. With the gap fixed and N_c, N_v varying as T^(3/2), J_gen is about 2×10⁻¹⁵ A/cm² at 450 K, and about 10⁻¹⁰ A/cm² at 600 K, where it exceeds the floor. Avalanche multiplication at this field is left out, and defects and surfaces add leakage in real devices, so J_gen is not a prediction of measured leakage. The comparison does show that a simulated leakage of a few pA/cm², read from stored densities in the neutral region, may be nothing but rounding error.

Computed results

```
Electron density: 1.0e+16 cm^-3
Diffusivity: 20.0 cm2/s
Grid spacing: 10.0 nm
Temperature: 300 K
Thermal voltage: 25.852 mV
Einstein mobility: 773.6 cm2/Vs
Machine epsilon: 2.2204e-16 (no unit)
One-way flux scale J0: 3.2044e+04 A/cm2
Estimate eps*J0: 7.115 pA/cm2
Stored density step: 2.0 cm^-3
Flux step: 6.409 pA/cm2
Flux step, density in m^-3: 6.720 pA/cm2
Storage rms, measured: 2.614 pA/cm2
Storage rms, formula: 2.616 pA/cm2
Density difference for 1 pA/cm2: 0.3121 cm^-3
Fraction of 1 pA/cm2 cases returned nonzero: 0.1550
Mean returned for 1 pA/cm2: 0.994 pA/cm2
Full drift-diffusion rms: 4.424 pA/cm2
Full drift-diffusion maximum: 12.82 pA/cm2
Full drift-diffusion bound: 35.27 pA/cm2
exp(x)-1 coding, rms at x=1e-6: 2.327 uA/cm2
Blocking voltage: 1000 V
Stored potential step: 1.1369e-13 V
Potential-rounding rms, measured: 57.53 nA/cm2
Potential-rounding rms, formula: 57.53 nA/cm2
Potential/storage rms ratio: 2.201e+04
Quasi-Fermi test drop: 1.0e-20 kT/q
Quasi-Fermi test Delta: 0.1 (no unit)
Quasi-Fermi form flux: -3.3672e-16 A/cm2
Rough SiC Nc, Nv: 1.7e+19, 2.5e+19 cm^-3
Rough SiC gap: 3.26 eV; relative permittivity: 9.7
Depletion width: 10.35 um
Peak field: 1.932 MV/cm
Rough breakdown field: 2.5 MV/cm
Degeneracy change of D/mobility: 0.0208 %
Rough donor depth: 80 meV
Neutral donor fraction: 2.53 %
Rough mobility anisotropy factor: 1.2
Rough mobility temperature exponent: -2.4
Floor factor at 450 K: 0.567
Assumed lifetime: 1.0 us
Intrinsic density: 8.54e-09 cm^-3
Ideal generation current: 7.08e-25 A/cm2
Storage rms/generation current: 3.69e+12
Rough tunnelling mass: 0.3 electron masses
Band-to-band tunnelling exponent: 114.0 (no unit)
```
